**Spectral leakage from open height profiles, with and without a Hann taper**

A profile of length L whose end heights differ by Δ acquires a false power Δ²/(Lk²) at wavenumber k; a Hann taper with unit mean square turns it into (2/3)(2π/L)⁴Δ²/(Lk⁶) at high harmonics. The program computes expected spectra from the height covariance, with rms height σ = 10 nm and correlation length ξ = 100 nm, and compares them with these laws. It asserts the ramp formulas, the mean leakage, the absence of a tail on a closed ring, the smoothing bias of the taper and, for white noise, its effect on the variance of band averages. It also asserts that a least-squares line leaves the false tail in place, while end matching or tapering recovers the steep spectrum. Between 0.1 and 0.3 rad/nm the fitted exponent is 2.12 without a taper, 4.00 with it and 3.99 for the true spectrum. In 400 simulated profiles the height of the untapered tail follows Δ² with a correlation of 0.999. The output also sizes height noise, aliasing and a 10 nm probe tip, which change the tapered exponent by less than 0.1 in this example.

## Program and output

```python
"""
Result under test: a nonperiodic height profile of length L whose ends differ
by D has a spurious power D^2/(L k^2) at the harmonics k = 2 pi m/L.
A Hann taper with unit mean square turns it into
(2/3)(2 pi/L)^4 D^2/(L k^6), so a steeper true spectrum becomes visible.

Symbols: sigma rms height, xi correlation length, step sampling distance,
N samples, L = N*step, k wavenumber (rad/nm), R(x) height covariance,
C(k) = integral of R(x) exp(-ikx) dx, power = |step*sum(w h e^-ikx)|^2/L.
Lengths are in nm, spectra in nm^3.
"""
import numpy as np
from scipy.integrate import simpson

rng = np.random.default_rng(12345)
sigma, xi = 10.0, 100.0
N, step = 512, 2.0
L = N * step
noise_rms, tip_radius = 0.05, 10.0
k_low, k_high = 0.1, 0.3

n = np.arange(N)
x = n * step
m = np.arange(N // 2 + 1)
k1 = 2 * np.pi / L
k = k1 * m
K = (2 / step) * np.sin(k * step / 2)
band = (k >= k_low) & (k <= k_high)
rect = np.ones(N)
hann = np.sqrt(2 / 3) * (1 - np.cos(2 * np.pi * n / N))


def covariance(distance):
    t = np.abs(distance) / xi
    return sigma**2 * (1 + t) * np.exp(-t)


def spectrum(q):
    return 4 * sigma**2 * xi / (1 + (q * xi)**2)**2


def mean_power(cov_at_lags, window):
    """Expected power of a stationary profile, summed over all lags."""
    overlap = np.correlate(window, window, "full")[N - 1:] / N
    weights = overlap * cov_at_lags
    weights[1:] *= 2
    return step * np.cos(2 * np.pi * np.outer(m, n) / N) @ weights


def mean_power_matrix(cov_matrix, window):
    """Expected power for any covariance matrix of the samples."""
    c = cov_matrix * np.outer(window, window)
    both = np.fft.ifft(np.fft.fft(c, axis=0), axis=1) * N
    return step**2 / L * np.real(np.diag(both))[:N // 2 + 1]


def power(profiles, window):
    f = np.fft.rfft(profiles * window, axis=-1)
    return step**2 / L * np.abs(f)**2


def exponent(p):
    return -np.polyfit(np.log(k[band]), np.log(p[band]), 1)[0]


# A pure ramp: sampled transform, and continuous transforms by quadrature.
ramp_height = 3.0
ramp_power = power(ramp_height * n / N, rect)
assert np.allclose(ramp_power[1:], ramp_height**2 / (L * K[1:]**2), rtol=1e-9)
t = np.linspace(0, 1, 20001)
taper_t = np.sqrt(2 / 3) * (1 - np.cos(2 * np.pi * t))
ramp_ratio = {}
for j in (2, 5, 20):
    wave = np.exp(-2j * np.pi * j * t)
    plain = abs(simpson(t * wave, x=t))**2
    tapered = abs(simpson(t * taper_t * wave, x=t))**2
    ramp_ratio[j] = tapered / plain
    assert np.isclose(ramp_ratio[j], (2 / 3) / (j**2 - 1)**2, rtol=1e-4)

# Control: the same spectrum on a ring has no ends and no leakage tail.
images = sum(covariance(x + j * L) for j in range(-4, 5))
ring_power = step * np.real(np.fft.fft(images))[:N // 2 + 1]
aliased = sum(spectrum(k + 2 * np.pi * j / step) for j in range(-200, 201))
assert np.allclose(ring_power, aliased, rtol=1e-5)

# Expected leakage of the open profile against the endpoint expansion.
R = covariance(x)
p_rect = mean_power(R, rect)
p_hann = mean_power(R, hann)
excess = p_rect - aliased
slope_sq = sigma**2 / xi**2
wide = (k >= 0.1) & (k <= 1.0)
mismatch_sq = 2 * (sigma**2 - covariance(L))
leak = mismatch_sq / (L * K[wide]**2)
leak_next = leak + 6 * slope_sq / (L * k[wide]**4)
assert np.allclose(excess[wide], leak, rtol=0.04)
assert np.allclose(excess[wide], leak_next, rtol=0.005)
k_cross = np.sqrt(2 * L / xi**3)
below = np.argmin(abs(k - k_cross / 1.5))
above = np.argmin(abs(k - k_cross * 1.5))
assert excess[below] < aliased[below] and excess[above] > aliased[above]

# Smoothing bias of the taper: second moment of its spectral kernel.
u2 = (k * xi)**2
curvature_ratio = xi**2 * (20 * u2 - 4) / (1 + u2)**2
bias = k1**2 * curvature_ratio / 6
assert np.max(abs(p_hann / aliased - 1 - bias)[band]) < 1e-3

# A Gaussian covariance has no true power here: only k^-6 leakage remains.
# The next endpoint terms are about 42/(k xi)^2, below 5 percent.
p_smooth = mean_power(sigma**2 * np.exp(-(x / xi)**2), hann)
far = (k >= 0.3) & (k <= 0.6)
law6 = (2 / 3) * k1**4 * 2 * sigma**2 / (L * k[far]**6)
assert np.allclose(p_smooth[far], law6, rtol=0.07)

# Line subtraction: least squares leaves most of the mismatch, end matching none.
cov = covariance(x[:, None] - x[None, :])
basis, _ = np.linalg.qr(np.column_stack([np.ones(N), x]))
fit_out = np.eye(N) - basis @ basis.T
cov_fit = fit_out @ cov @ fit_out.T
ends = np.zeros(N)
ends[0], ends[-1] = -1, 1
match = np.eye(N) - np.outer(n / (N - 1), ends)
cov_match = match @ cov @ match.T
p_fit = mean_power_matrix(cov_fit, rect)
p_match = mean_power_matrix(cov_match, rect)
p_fit_hann = mean_power_matrix(cov_fit, hann)
assert np.allclose(mean_power_matrix(cov, rect), p_rect, rtol=1e-6)
rms_mismatch_fit = np.sqrt(ends @ cov_fit @ ends)
e_true, e_rect, e_hann = map(exponent, (spectrum(k), p_rect, p_hann))
e_fit, e_match, e_fit_hann = map(exponent, (p_fit, p_match, p_fit_hann))
assert abs(e_rect - 2) < 0.3 and abs(e_fit - 2) < 0.5
assert abs(e_hann - e_true) < 0.05 and abs(e_fit_hann - e_true) < 0.1
assert abs(e_match - e_true) < 0.2

# Shallow spectra: amplitude change at H = 1/2, fading excess at H = 0.3.
R_half = np.exp(-x / xi)
half = mean_power(R_half, rect) / mean_power(R_half, hann) - 1
assert np.allclose(half[40:160], xi / L, atol=0.01)
R_low = np.exp(-(x / xi)**0.6)
low = mean_power(R_low, rect) / mean_power(R_low, hann) - 1
assert 0 < low[160] < low[16] < 0.1

# Simulated open profiles on a finer grid, with room for the tip at the ends.
fine, pad, count = 4, 16, 400
d_fine = step / fine
x_fine = np.arange(fine * N + 2 * pad) * d_fine
root = np.linalg.cholesky(covariance(x_fine[:, None] - x_fine[None, :]))
surface = (root @ rng.standard_normal((len(x_fine), count))).T
pick = pad + fine * n
h = surface[:, pick]
sim_rect, sim_hann = power(h, rect), power(h, hann)
s_rect, s_hann = exponent(sim_rect.mean(0)), exponent(sim_hann.mean(0))
assert abs(s_rect - e_rect) < 0.2 and abs(s_hann - e_hann) < 0.2
tail_height = (L * K**2 * sim_rect)[:, band].mean(1)
tail_corr = np.corrcoef(tail_height, (h[:, -1] - h[:, 0])**2)[0, 1]
assert tail_corr > 0.95

# Statistical price of the taper, from white noise in a band of harmonics.
white = rng.standard_normal((4000, N))
first, width = 10, 100
inflation = {}
for name, w in (("rect", rect), ("hann", hann)):
    pw = power(white, w)[:, first:first + width]
    assert abs(pw.mean() / step - 1) < 0.02
    inflation[name] = width * pw.mean(1).var() / pw.mean()**2
predicted = 1 + 2 * (1 - 1 / width) * 4 / 9 + 2 * (1 - 2 / width) / 36
assert abs(inflation["rect"] - 1) < 0.1
assert abs(inflation["hann"] / predicted - 1) < 0.1

# Neglected effects: height noise, aliasing and a parabolic tip.
floor = step * noise_rms**2
e_noise = exponent(p_hann + floor)
k_noise = np.sqrt(np.sqrt(4 * sigma**2 * xi / floor) - 1) / xi
top = np.flatnonzero(band)[-1]
alias_top = aliased[top] / spectrum(k[top]) - 1
image = np.max([surface[:, pick + d] - (d * d_fine)**2 / (2 * tip_radius)
                for d in range(-pad, pad + 1)], axis=0)
tip_power = power(image, hann).mean(0)
e_tip = exponent(tip_power)
upper = band & (k > 0.25)
tip_change = tip_power[upper].sum() / sim_hann.mean(0)[upper].sum() - 1
assert e_tip > 3.5 and e_noise > 3.5

print(f"rms height {sigma:.1f} nm, correlation length {xi:.1f} nm")
print(f"scan length {L:.0f} nm, step {step:.1f} nm, samples {N}")
print(f"rms slope {np.sqrt(slope_sq):.3f} (dimensionless)")
print(f"first harmonic {k1:.5f} rad/nm, Nyquist {k[-1]:.4f} rad/nm")
print(f"fit band {k_low:.1f} to {k_high:.1f} rad/nm, {band.sum()} harmonics")
print(f"rms end mismatch {np.sqrt(mismatch_sq):.2f} nm")
print(f"rms mismatch after least-squares line {rms_mismatch_fit:.2f} nm")
print(f"crossover wavenumber {k_cross:.4f} rad/nm")
for j, r in ramp_ratio.items():
    print(f"ramp, harmonic {j}: tapered/untapered power {r:.3e}")
print("harmonic, k (rad/nm), true, untapered, Hann spectra (nm^3):")
for j in (4, 8, 16, 32, 48):
    print(f"  {j:2d} {k[j]:.4f} {spectrum(k[j]):.4e} "
          f"{p_rect[j]:.4e} {p_hann[j]:.4e}")
print("fitted exponent p in k^-p, and apparent H = (p-1)/2:")
for label, e in (("true spectrum", e_true), ("untapered", e_rect),
                 ("least-squares line, untapered", e_fit),
                 ("end-matched, untapered", e_match),
                 ("Hann", e_hann), ("least-squares line + Hann", e_fit_hann),
                 ("simulated untapered", s_rect),
                 ("simulated Hann", s_hann)):
    print(f"  {label}: p = {e:.3f}, H = {(e - 1) / 2:.3f}")
print(f"simulated profiles {count}")
print(f"correlation of tail height with squared mismatch {tail_corr:.4f}")
print("low harmonics, power/true for line + Hann and for end matching:")
for j in (1, 2, 4, 8):
    print(f"  {j}: {p_fit_hann[j] / spectrum(k[j]):.3f} "
          f"{p_match[j] / spectrum(k[j]):.3f}")
print(f"Hann smoothing bias at harmonic 17: {100 * bias[17]:.2f} percent")
print(f"band variance factor, {width} harmonics: predicted {predicted:.3f}, "
      f"simulated {inflation['hann']:.3f}")
print(f"H = 0.5: untapered excess {100 * half[100]:.2f} percent, "
      f"xi/L {100 * xi / L:.2f} percent")
print(f"H = 0.3: excess {100 * low[16]:.2f} percent at {k[16]:.3f} rad/nm, "
      f"{100 * low[160]:.2f} percent at {k[160]:.3f} rad/nm")
print(f"height noise {noise_rms:.2f} nm rms, floor {floor:.4f} nm^3")
print(f"noise equals true spectrum at {k_noise:.3f} rad/nm")
print(f"Hann exponent with noise {e_noise:.3f}")
print(f"aliasing at {k[top]:.3f} rad/nm: {100 * alias_top:.3f} percent")
print(f"tip radius {tip_radius:.0f} nm: simulated Hann exponent {e_tip:.3f}")
print(f"tip change of power, mostly sampling noise, 0.25-0.3 rad/nm: {100 * tip_change:.1f} percent")
print("no test failed")
```

Printed output:

```
rms height 10.0 nm, correlation length 100.0 nm
scan length 1024 nm, step 2.0 nm, samples 512
rms slope 0.100 (dimensionless)
first harmonic 0.00614 rad/nm, Nyquist 1.5708 rad/nm
fit band 0.1 to 0.3 rad/nm, 32 harmonics
rms end mismatch 14.14 nm
rms mismatch after least-squares line 11.93 nm
crossover wavenumber 0.0453 rad/nm
ramp, harmonic 2: tapered/untapered power 7.407e-02
ramp, harmonic 5: tapered/untapered power 1.157e-03
ramp, harmonic 20: tapered/untapered power 4.188e-06
harmonic, k (rad/nm), true, untapered, Hann spectra (nm^3):
   4 0.0245 8.1077e+02 1.2021e+03 9.4818e+02
   8 0.0491 6.3513e+01 1.5279e+02 6.6706e+01
  16 0.0982 4.2179e+00 2.5138e+01 4.2725e+00
  32 0.1963 2.6773e-01 5.4363e+00 2.6861e-01
  48 0.2945 5.3036e-02 2.3777e+00 5.3123e-02
fitted exponent p in k^-p, and apparent H = (p-1)/2:
  true spectrum: p = 3.986, H = 1.493
  untapered: p = 2.120, H = 0.560
  least-squares line, untapered: p = 2.168, H = 0.584
  end-matched, untapered: p = 3.981, H = 1.491
  Hann: p = 3.995, H = 1.497
  least-squares line + Hann: p = 3.995, H = 1.497
  simulated untapered: p = 2.119, H = 0.560
  simulated Hann: p = 4.021, H = 1.511
simulated profiles 400
correlation of tail height with squared mismatch 0.9989
low harmonics, power/true for line + Hann and for end matching:
  1: 0.478 0.893
  2: 1.209 0.923
  4: 1.168 0.999
  8: 1.050 1.033
Hann smoothing bias at harmonic 17: 1.13 percent
band variance factor, 100 harmonics: predicted 1.934, simulated 2.038
H = 0.5: untapered excess 9.75 percent, xi/L 9.77 percent
H = 0.3: excess 4.64 percent at 0.098 rad/nm, 1.62 percent at 0.982 rad/nm
height noise 0.05 nm rms, floor 0.0050 nm^3
noise equals true spectrum at 0.532 rad/nm
Hann exponent with noise 3.917
aliasing at 0.295 rad/nm: 0.018 percent
tip radius 10 nm: simulated Hann exponent 4.025
tip change of power, mostly sampling noise, 0.25-0.3 rad/nm: -1.1 percent
no test failed
```
